\section{Premises and conventions}

A stack of parallel boundary planes reflects an electron wave with an amplitude that is the sum of the contributions of the planes. The phases in this sum depend on the positions of the planes, so the reflection rate depends on the statistics of the spacings. We derive the factor by which interference changes the rate when the spacings are independent Gaussian variables.

The premises are these.

\begin{enumerate}
\item The electrons are free, with mass $m$ and energy $E=\hbar^2(k_x^2+k_\perp^2)/2m$. Here $x$ is the stack normal and $\mathbf{k}_\perp$ is the wave vector parallel to the planes.
\item There are $N$ identical planes at the positions $x_1,\dots,x_N$. Each is a delta potential of strength $S$, with the dimension energy times length:
\begin{equation}
V(x)=S\sum_{n=1}^{N}\delta(x-x_n).
\label{eq:potential}
\end{equation}
\item The spacings $d_n=x_{n+1}-x_n$ are independent. Each has the Gaussian density
\begin{equation}
p(d)=\frac{1}{s\sqrt{2\pi}}\exp\!\left[-\frac{(d-D)^2}{2s^2}\right],\qquad D>0,\quad s>0.
\label{eq:density}
\end{equation}
\item The rate is taken to lowest order in the potential, which is the Born approximation, and is averaged over the spacings.
\item The normalisation length is $L=ND$, with periodic boundary conditions, and $N\to\infty$ at fixed $D$ and $s$.
\end{enumerate}

We write $k=|k_x|$ and take $k>0$. As $L$ grows, $k$ is chosen from the allowed wave numbers, which are integer multiples of $2\pi/L$, so that it tends to a fixed value.

Two points about premises 3 and 5 need care. First, a Gaussian density gives a negative spacing the probability
\begin{equation}
P(d<0)=\tfrac12\,\mathrm{erfc}\!\left(\frac{D}{s\sqrt2}\right).
\label{eq:negative}
\end{equation}
The index $n$ therefore labels the planes along the chain of spacings, and the derivation does not require $x_{n+1}>x_n$. Second, the sum of the spacings fluctuates, so a plane can fall outside the interval of length $L$. It is then moved back by an integer multiple of $L$. The difference of two allowed wave numbers is a multiple of $2\pi/L$, so this shift leaves every phase factor in the matrix elements unchanged.

\section{The matrix element}

With the transverse area $A$, the normalised states are $\exp(ik_xx+i\mathbf{k}_\perp\cdot\mathbf{r}_\perp)/\sqrt{LA}$. The potential does not depend on $\mathbf{r}_\perp$, so the transverse integral gives $A$ if $\mathbf{k}'_\perp=\mathbf{k}_\perp$ and zero otherwise. The delta functions carry out the integral over $x$:
\begin{equation}
\langle\mathbf{k}'|V|\mathbf{k}\rangle
=\delta_{\mathbf{k}'_\perp,\mathbf{k}_\perp}\,
\frac{S}{L}\sum_{n=1}^{N}e^{iqx_n},\qquad q=k_x-k_x'.
\label{eq:element}
\end{equation}

Since $\mathbf{k}_\perp$ is conserved, energy conservation requires $k_x'^2=k_x^2$. The solution $k_x'=k_x$ is the initial state itself. The solution $k_x'=-k_x$ is backscattering, with $|q|=2k$. Reversing the sign of $q$ replaces the sum in \eqref{eq:element} by its complex conjugate, which has the same modulus. We can therefore take $k_x>0$ and $q>0$.

Define the averaged interference factor of $N$ planes as
\begin{equation}
F_N(q)=\frac1N\left\langle\left|\sum_{n=1}^{N}e^{iqx_n}\right|^2\right\rangle ,
\label{eq:FNdef}
\end{equation}
where the angle brackets denote the average over the spacings. The averaged squared matrix element is then $S^2NF_N(q)/L^2$.

\section{The Born rate}

Fermi's golden rule gives the averaged backscattering rate as a sum over final states with $k_x'=-p$, $p>0$:
\begin{equation}
\Gamma=\frac{2\pi}{\hbar}\sum_{p>0}\frac{S^2N}{L^2}F_N(k+p)\,
\delta\!\left(\frac{\hbar^2(p^2-k^2)}{2m}\right).
\label{eq:golden}
\end{equation}
The delta function stands for a peak that is wide compared with the level spacing and narrow compared with the scale on which $F_N$ varies. Both conditions can be met as $N\to\infty$, because the level spacing tends to zero while $F_N$ tends to a smooth function $F$ near $q=2k$. This convergence is proved below.

In this limit the sum over $p$ becomes $(L/2\pi)\int_0^\infty dp$. The derivative of $\hbar^2p^2/2m$ at $p=k$ is $\hbar^2k/m$, so the delta function equals $(m/\hbar^2k)\,\delta(p-k)$ for $p>0$. Hence
\begin{equation}
\Gamma=\frac{2\pi}{\hbar}\,\frac{L}{2\pi}\,\frac{m}{\hbar^2k}\,
\frac{S^2N}{L^2}\,F(2k)
=\frac{mS^2}{\hbar^3kD}\,F(2k),
\label{eq:rate}
\end{equation}
where $N/L=1/D$ was used. We write this as
\begin{equation}
\Gamma=\Gamma_0F,\qquad \Gamma_0=\frac{mS^2}{\hbar^3kD}.
\label{eq:gamma0}
\end{equation}

The prefactor $\Gamma_0$ is the rate obtained by adding the reflection probabilities of separate planes. To show this, take one plane at $x=0$ and the wave $e^{ikx}+re^{-ikx}$ on the left, $te^{ikx}$ on the right. Continuity gives $1+r=t$. Integrating the Schrödinger equation across the plane gives
\begin{equation}
ikt-ik(1-r)=\frac{2mS}{\hbar^2}\,t .
\label{eq:jump}
\end{equation}
With $t-1=r$ the left side is $2ikr$. Setting $b=mS/(\hbar^2k)$, we obtain $r=-ibt$, and continuity then gives
\begin{equation}
r=\frac{-ib}{1+ib},\qquad |r|^2=\frac{b^2}{1+b^2}.
\label{eq:reflection}
\end{equation}
To lowest order in $S$ the reflection probability is $b^2$. An electron with normal velocity $\hbar k/m$ meets planes of mean spacing $D$ at the rate $\hbar k/(mD)$. The product is
\begin{equation}
\frac{\hbar k}{mD}\left(\frac{mS}{\hbar^2k}\right)^2=\frac{mS^2}{\hbar^3kD}=\Gamma_0 .
\label{eq:incoherent}
\end{equation}
Thus $F$ contains the whole effect of interference between planes, and $F=1$ means that probabilities add. It remains to calculate $F$.

\section{Average over the spacings}

Expand the squared modulus in \eqref{eq:FNdef}. The $N$ terms with equal indices each give one. The other terms come in complex-conjugate pairs, so
\begin{equation}
F_N=1+\frac{2}{N}\,\mathrm{Re}\sum_{n>l}\left\langle e^{iq(x_n-x_l)}\right\rangle .
\label{eq:pairs}
\end{equation}
For $n>l$ the distance $x_n-x_l$ is the sum of the $n-l$ spacings between the two labels. The exponential of a sum is a product of exponentials, and the average of a product of independent factors is the product of their averages. Therefore
\begin{equation}
\left\langle e^{iq(x_n-x_l)}\right\rangle=\phi^{\,n-l},\qquad
\phi=\int_{-\infty}^{\infty}p(d)\,e^{iqd}\,dd .
\label{eq:power}
\end{equation}

To evaluate $\phi$, put $d=D+y$ and complete the square:
\begin{equation}
-\frac{y^2}{2s^2}+iqy=-\frac{(y-iqs^2)^2}{2s^2}-\frac{q^2s^2}{2}.
\label{eq:square}
\end{equation}
The Gaussian is analytic and vanishes at large $|\mathrm{Re}\,y|$ within a strip of finite width. By Cauchy's theorem the path can be shifted by $iqs^2$, and the remaining integral is $s\sqrt{2\pi}$. This cancels the normalisation and leaves
\begin{equation}
\phi=\rho\,e^{iqD},\qquad \rho=e^{-q^2s^2/2}.
\label{eq:phi}
\end{equation}
Since $q>0$ and $s>0$, we have $0<\rho<1$.

There are $N-j$ pairs whose labels differ by $j$. Equation \eqref{eq:pairs} becomes
\begin{equation}
F_N=1+2\,\mathrm{Re}\sum_{j=1}^{N-1}\left(1-\frac{j}{N}\right)\phi^{\,j}.
\label{eq:FNsum}
\end{equation}

\section{Summation and the limit of many planes}

The weight $N-j$ counts the integers $M$ from $j$ to $N-1$. The weighted sum can therefore be written as a sum of geometric sums:
\begin{align}
\sum_{j=1}^{N-1}(N-j)\phi^{\,j}
&=\sum_{M=1}^{N-1}\sum_{j=1}^{M}\phi^{\,j}
=\sum_{M=0}^{N-1}\frac{\phi(1-\phi^M)}{1-\phi}\nonumber\\
&=\frac{\phi}{1-\phi}\left[N-\frac{1-\phi^N}{1-\phi}\right].
\label{eq:weighted}
\end{align}
The term $M=0$ was added in the second step because it is zero. Division by $N$ gives, for every finite $N$,
\begin{equation}
F_N=1+2\,\mathrm{Re}\left[\frac{\phi}{1-\phi}
-\frac{\phi(1-\phi^N)}{N(1-\phi)^2}\right].
\label{eq:FNclosed}
\end{equation}

The last term vanishes as $N\to\infty$. Indeed $|1-\phi^N|\le2$ and $|1-\phi|\ge1-\rho$, so its contribution to $F_N$ is at most
\begin{equation}
\frac{4\rho}{N(1-\rho)^2}
\label{eq:bound}
\end{equation}
in modulus. The function $\rho/(1-\rho)^2$ increases with $\rho$, and $\rho$ decreases with $q$. The bound at any $q_0>0$ therefore holds for all $q\ge q_0$. The convergence is uniform near $q=2k$, as the golden-rule step required, and the limit
\begin{equation}
F=1+2\,\mathrm{Re}\,\frac{\phi}{1-\phi}=\mathrm{Re}\,\frac{1+\phi}{1-\phi}
\label{eq:realpart}
\end{equation}
is smooth there because $\phi\ne1$.

Multiply numerator and denominator by $1-\phi^*$. The numerator becomes $1-|\phi|^2+\phi-\phi^*$, and $\phi-\phi^*$ is imaginary. Taking the real part gives
\begin{equation}
F=\frac{1-|\phi|^2}{|1-\phi|^2}
=\frac{1-\rho^2}{1+\rho^2-2\rho\cos qD}.
\label{eq:general}
\end{equation}
For backscattering $q=2k$, hence $\rho=e^{-2k^2s^2}$, and the result is
\begin{equation}
\boxed{\;
F=\frac{1-e^{-4k^2s^2}}
{1+e^{-4k^2s^2}-2e^{-2k^2s^2}\cos(2kD)}\; }.
\label{eq:result}
\end{equation}

\section{Consequences}

\paragraph{Bounds and the incoherent limit.} Dividing numerator and denominator of \eqref{eq:result} by $2e^{-2k^2s^2}$ gives
\begin{equation}
F=\frac{\sinh(2k^2s^2)}{\cosh(2k^2s^2)-\cos(2kD)}.
\label{eq:hyperbolic}
\end{equation}
The cosine lies between $-1$ and $1$. The half-argument identities for $\tanh$ and $\coth$ then yield
\begin{equation}
\tanh(k^2s^2)\le F\le\coth(k^2s^2).
\label{eq:limits}
\end{equation}
The upper bound is reached when $kD$ is an integer multiple of $\pi$. This is the Bragg condition for the mean spacing: neighbouring planes then reflect in phase on average. The lower bound is reached when $kD$ is an odd multiple of $\pi/2$.

Both bounds tend to one as $ks\to\infty$, so $F\to1$ whatever the value of $kD$. The deviations of the bounds from one are
\begin{equation}
\coth(k^2s^2)-1=\frac{2}{e^{2k^2s^2}-1},\qquad
1-\tanh(k^2s^2)=\frac{2}{e^{2k^2s^2}+1}.
\label{eq:deviation}
\end{equation}
The first is the larger. A tolerance $|F-1|\le\varepsilon$ is therefore guaranteed for
\begin{equation}
k\ge k_\varepsilon=\frac1s\sqrt{\frac12\ln\!\left(1+\frac2\varepsilon\right)} .
\label{eq:threshold}
\end{equation}
The threshold contains $s$ but not $D$: the spread of the spacings, compared with the wavelength, controls the loss of interference.

\paragraph{Nearly periodic stacks.} Let $s\to0$ at fixed $k$ and $D$, with $\sin kD\ne0$. In \eqref{eq:hyperbolic} the numerator tends to $2k^2s^2$ and the denominator to $2\sin^2kD$, so
\begin{equation}
\frac{F}{k^2s^2}\to\frac{1}{\sin^2kD}.
\label{eq:periodic}
\end{equation}
The Born rate then vanishes as $s^2$. At the Bragg condition $F=\coth(k^2s^2)$ instead grows without bound as $s\to0$.

\paragraph{Small normal wave number.} With $N\to\infty$ taken first, expand \eqref{eq:result} for small $k$. The numerator is $4k^2s^2$ to second order. In the denominator the terms in $s^2$ cancel, leaving $4k^2D^2$. Hence
\begin{equation}
\lim_{k\to0}F=\frac{s^2}{D^2}.
\label{eq:longwave}
\end{equation}

\paragraph{Average over the phase.} Expanding \eqref{eq:realpart} in powers of $\phi$ gives
\begin{equation}
F=1+2\sum_{j=1}^{\infty}e^{-2jk^2s^2}\cos(2jkD).
\label{eq:series}
\end{equation}
The series converges absolutely and uniformly in the phase $2kD$, so it can be integrated term by term. Each cosine averages to zero over a full period. At fixed $ks$ the average of $F$ over the phase is one: the enhancement near the Bragg phases balances the suppression elsewhere.

\section{Illustration: a silver twin stack}

Consider a model of a silver twin stack with mean spacing $D=$ 2 nm. The model assumes a standard deviation $s=$ 0.2 nm and a spherical Fermi surface with the assumed radius $k_F=$ 12 nm$^{-1}$. The twin planes are represented by the identical delta potentials of \eqref{eq:potential}. The numbers below are results of this model and not measured properties of silver.

By \eqref{eq:negative}, the probability of a negative spacing is 7.62 × 10⁻²⁴. We compare three states on the Fermi surface. The first moves along the stack normal, with $k=k_F$. The second meets the first Bragg condition, $k=\pi/D$. The third has half that wave number, $k=\pi/(2D)$, and reaches the lower bound in \eqref{eq:limits}. The angle $\theta$ between the wave vector and the normal follows from $\cos\theta=k/k_F$.

\begin{center}
\begin{tabular}{lcccc}
State & $k$ (nm$^{-1}$) & $\theta$ (degrees) & $ks$ & $F$\\
\hline
Normal & 12 & 0 & 2.40 & 1.00\\
Bragg & 1.57 & 82.5 & 0.314 & 10.2\\
Half Bragg & 0.785 & 86.2 & 0.157 & 0.0247
\end{tabular}
\end{center}

For the normal state $F-1=$ −1.27 × 10⁻⁵, so the planes add their reflection probabilities to that accuracy. Relative to $\Gamma_0$, interference enhances the rate of the Bragg state, where $F>1$, and suppresses that of the half Bragg state, where $F<1$. Since $\Gamma_0$ is proportional to $1/k$, the ratio of their rates is
\begin{equation}
\frac{\Gamma(\pi/D)}{\Gamma(\pi/2D)}
=\frac12\,\frac{F(\text{Bragg})}{F(\text{half Bragg})},
\label{eq:ratio}
\end{equation}
which equals 206. The plane strength $S$ cancels in this ratio.

The closed form \eqref{eq:FNclosed} also gives the effect of a finite number of planes. At the Bragg condition $\phi=\rho$ is real. For 100 planes the factor is 9.65, compared with 10.2 in the limit $N\to\infty$.

Finally, set the tolerance in \eqref{eq:threshold} to $\varepsilon=$ 0.01. The threshold is $k_\varepsilon=$ 8.14 nm$^{-1}$. The area of a spherical zone is proportional to its height along the axis, so the fraction of the Fermi surface with $|k_x|\ge k_\varepsilon$ is $1-k_\varepsilon/k_F=$ 0.322. On this part of the surface the model guarantees $|F-1|\le\varepsilon$ for any mean spacing.